# Capture radius and jump length in Monte Carlo annealing of irradiated silicon: a numerical check

```python
"""Object kinetic Monte Carlo (OKMC) annealing of electron-irradiated silicon.

Result under test: objects that make isotropic jumps of length lam at rate
6 D / lam^2, and react when a jump leaves them closer than R, have the dilute
rate constant 4 pi (D_A + D_B) a with a = R - c lam, provided R >= lam / 2.
c is a pure number (mean overshoot of a one-dimensional walk, in units of lam).

Symbols: V vacancy, O interstitial oxygen, Ci / Cs interstitial / substitutional
carbon, VO, V2, V2O, CiO, CiC their complexes; D diffusivity; a Smoluchowski radius.
Internal units: nm, s, eV, K.  Densities in rate equations: 1e18 cm^-3.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

KB = const.k / const.e                    # eV/K
A_CAP = 0.5                               # Smoluchowski radius, nm
LAM = 1.0                                 # OKMC jump length, nm
D0 = 1.0e-3 * 1e14                        # cm^2/s converted to nm^2/s
E_MIG = {"V": 0.45, "Ci": 0.75}           # rough typical values, eV
HOLD = 900.0                              # s at each temperature
TEMPS = list(range(160, 371, 10))         # K
BOX = 100.0                               # nm
REPLICAS = 4
UNIT = 1e-3                               # 1e18 cm^-3 in nm^-3
START = {"V": 0.3, "Ci": 0.3, "O": 1.0, "Cs": 0.2}
SPECIES = ["V", "Ci", "O", "Cs", "VO", "V2", "V2O", "CiO", "CiC"]
REACT = {("V", "O"): ("VO",), ("V", "V"): ("V2",), ("V", "Ci"): ("Cs",),
         ("V", "VO"): ("V2O",), ("Ci", "O"): ("CiO",), ("Ci", "Cs"): ("CiC",),
         ("Ci", "VO"): ("Cs", "O"), ("Ci", "V2"): ("Cs", "V")}


def diffusivity(temp):
    return {s: D0 * math.exp(-e / (KB * temp)) for s, e in E_MIG.items()}


# ---------- overshoot constant from the Wiener-Hopf integral ----------
def log_symbol(q):
    if q < 0.1:
        return math.log1p(-q**2 / 20 + q**4 / 840) / q**2 if q > 0 else -0.05
    return math.log(6 * (1 - math.sin(q) / q) / q**2) / q**2


Q_TOP = 200.0
c_over = -(quad(log_symbol, 0, 0.1)[0]
           + quad(log_symbol, 0.1, Q_TOP, limit=500)[0]
           + (math.log(6) - 2 * math.log(Q_TOP) - 2) / Q_TOP) / math.pi
R_CAP = A_CAP + c_over * LAM


# ---------- capture equation in three dimensions, solved on a grid ----------
def solve_capture(radius, per_jump=100, reach=8):
    """w(r) = r * capture probability, jump length 1; last entry is a."""
    h, last = 1.0 / per_jump, per_jump * reach
    mat, rhs = np.eye(last + 1), np.zeros(last + 1)
    for i in range(last + 1):
        low = radius + i * h - 1.0
        first = 0
        if i >= per_jump:
            first = i - per_jump
        elif abs(low) <= radius + 1e-12:
            rhs[i] = (radius**2 - low**2) / 4
        else:                              # the jump can pass over the sphere
            first = int(round((-low - radius) / h))
        nodes = np.arange(first, i + per_jump + 1)
        weight = np.full(nodes.size, h / 2)
        weight[[0, -1]] /= 2
        np.add.at(mat[i], np.minimum(nodes, last), -weight)
    return np.linalg.solve(mat, rhs)


ratios = [0.3, 0.5, R_CAP / LAM, 2.0]
waves = [solve_capture(x) for x in ratios]
for x, w in zip(ratios[1:], waves[1:]):
    assert abs(w[-1] - (x - c_over)) < 2e-4
assert waves[0][-1] - (ratios[0] - c_over) > 0.02   # formula must fail here
pair_r = R_CAP + 2.2 * LAM
pair_u = waves[2][220] * LAM / pair_r
assert abs(pair_u / (A_CAP / pair_r) - 1) < 0.01


# ---------- direct walks to one trap in a periodic cube ----------
def ewald_constant():
    alpha, total = math.sqrt(math.pi), 0.0
    for i in range(-5, 6):
        for j in range(-5, 6):
            for k in range(-5, 6):
                m2 = i * i + j * j + k * k
                if m2:
                    total += math.erfc(alpha * math.sqrt(m2)) / math.sqrt(m2)
                    total += math.exp(-math.pi**2 * m2 / alpha**2) / (math.pi * m2)
    return -(total - math.pi / alpha**2 - 2 * alpha / math.sqrt(math.pi))


def periodic_rate(lam, box, steps, walkers, seed):
    """Measured rate constant over 4 pi D a, and number of captures."""
    gen = np.random.default_rng(seed)
    r_cap = A_CAP + c_over * lam
    x, y, z = gen.uniform(-box / 2, box / 2, (3, walkers))
    hits = 0
    for _ in range(steps):
        cos_t = 2 * gen.random(walkers) - 1
        phi = 2 * math.pi * gen.random(walkers)
        sin_t = lam * np.sqrt(1 - cos_t**2)
        x += sin_t * np.cos(phi)
        y += sin_t * np.sin(phi)
        z += lam * cos_t
        for q in (x, y, z):
            q -= box * np.rint(q / box)
        got = np.nonzero(x * x + y * y + z * z < r_cap**2)[0]
        if got.size:
            hits += got.size
            for q in (x, y, z):
                q[got] = gen.uniform(-box / 2, box / 2, got.size)
    scale = 6 * box**3 / (lam**2 * 4 * math.pi * A_CAP)
    return hits / (walkers * steps) * scale, hits


xi = ewald_constant()
walk_rows = []
for lam, box, steps in ((1.0, 10.0, 2000), (1.5, 10.0, 1200), (1.5, 20.0, 3000)):
    got, hits = periodic_rate(lam, box, steps, 4000, int(10 * lam + box))
    s = A_CAP / box
    want = 1 / (1 - xi * s + 4 * math.pi / 3 * s**3)
    assert abs(got / want - 1) < 4 / math.sqrt(hits) + 0.005
    walk_rows.append((lam, box, got, got / math.sqrt(hits), want))

# ---------- OKMC engine ----------
RULES = {"V": {}, "Ci": {}}
for first, second in REACT:
    RULES[first][second] = (first, second)
    if second in RULES:
        RULES[second][first] = (first, second)
NC = 20                                   # search cells per box edge
EDGE = BOX / NC


def jump_stream(gen):
    while True:
        cos_t = 2 * gen.random(50000) - 1
        phi = 2 * math.pi * gen.random(50000)
        sin_t = np.sqrt(1 - cos_t**2)
        yield from zip((LAM * sin_t * np.cos(phi)).tolist(),
                       (LAM * sin_t * np.sin(phi)).tolist(), (LAM * cos_t).tolist())


def near_cells(x, cell):
    offset = x - cell * EDGE
    if offset < R_CAP:
        return (cell, (cell - 1) % NC)
    if offset > EDGE - R_CAP:
        return (cell, (cell + 1) % NC)
    return (cell,)


def anneal(seed):
    rnd = random.Random(seed).random
    stream = jump_stream(np.random.default_rng(seed))
    cells = [set() for _ in range(NC**3)]
    kind, place, home = [], [], []
    roster = {"V": [], "Ci": []}
    number = dict.fromkeys(SPECIES, 0)
    events = dict.fromkeys(REACT, 0)
    expected = dict.fromkeys(REACT, 0.0)
    history, jumps = [], 0

    def add(s, p):
        i = len(kind)
        a, b, c = (int(q / EDGE) % NC for q in p)
        kind.append(s)
        place.append(p)
        home.append((a * NC + b) * NC + c)
        cells[home[i]].add(i)
        number[s] += 1
        if s in roster:
            roster[s].append(i)

    def drop(i):
        cells[home[i]].discard(i)
        number[kind[i]] -= 1
        if kind[i] in roster:
            roster[kind[i]].remove(i)

    def expose(diff, span):
        for p in REACT:
            one, two = p
            pairs = number[one] * (number[two] - 1) / 2 if one == two \
                else number[one] * number[two]
            d_sum = diff[one] + diff.get(two, 0.0)
            expected[p] += 4 * math.pi * A_CAP * d_sum * pairs * span / BOX**3

    for s, dens in START.items():
        for _ in range(round(dens * UNIT * BOX**3)):
            add(s, (BOX * rnd(), BOX * rnd(), BOX * rnd()))
    list_v, list_c = roster["V"], roster["Ci"]
    r2_cap = R_CAP**2
    for temp in TEMPS:
        diff = diffusivity(temp)
        nu_v, nu_c = 6 * diff["V"] / LAM**2, 6 * diff["Ci"] / LAM**2
        clock = mark = 0.0
        while True:
            rate_v = nu_v * len(list_v)
            total = rate_v + nu_c * len(list_c)
            if total == 0:
                break
            clock -= math.log(1 - rnd()) / total
            if clock > HOLD:
                break
            mover, group = ("V", list_v) if rnd() * total < rate_v else ("Ci", list_c)
            if not group:                  # guards a rounding tie only
                continue
            i = group[int(rnd() * len(group))]
            jumps += 1
            dx, dy, dz = next(stream)
            x, y, z = place[i]
            x, y, z = (x + dx) % BOX, (y + dy) % BOX, (z + dz) % BOX
            place[i] = (x, y, z)
            cx, cy, cz = int(x / EDGE) % NC, int(y / EDGE) % NC, int(z / EDGE) % NC
            cell = (cx * NC + cy) * NC + cz
            if cell != home[i]:
                cells[home[i]].discard(i)
                cells[cell].add(i)
                home[i] = cell
            best, partner = r2_cap, -1
            allowed = RULES[mover]
            ys, zs = near_cells(y, cy), near_cells(z, cz)
            for a in near_cells(x, cx):
                for b in ys:
                    row = (a * NC + b) * NC
                    for c in zs:
                        for j in cells[row + c]:
                            if j != i and kind[j] in allowed:
                                px, py, pz = place[j]
                                ex, ey, ez = abs(px - x), abs(py - y), abs(pz - z)
                                d2 = (min(ex, BOX - ex)**2 + min(ey, BOX - ey)**2
                                      + min(ez, BOX - ez)**2)
                                if d2 < best:
                                    best, partner = d2, j
            if partner >= 0:
                expose(diff, clock - mark)
                mark = clock
                pair = allowed[kind[partner]]
                events[pair] += 1
                spot = place[partner]
                drop(i)
                drop(partner)
                for s in REACT[pair]:
                    add(s, spot)
        expose(diff, HOLD - mark)
        history.append((number["V"], number["Ci"]))
    return number, events, expected, np.array(history), jumps


runs = [anneal(100 + s) for s in range(REPLICAS)]
n_start = {s: round(d * UNIT * BOX**3) for s, d in START.items()}
excess = {"V": 1, "VO": 1, "V2": 2, "V2O": 2, "Ci": -1, "CiO": -1, "CiC": -1}
carbon = {"Ci": 1, "Cs": 1, "CiO": 1, "CiC": 2}
oxygen = {"O": 1, "VO": 1, "V2O": 1, "CiO": 1}
for run in runs:
    for content in (excess, carbon, oxygen):
        assert sum(m * run[0][s] for s, m in content.items()) == \
            sum(m * n_start.get(s, 0) for s, m in content.items())
events = {p: sum(r[1][p] for r in runs) for p in REACT}
expected = {p: sum(r[2][p] for r in runs) for p in REACT}
total_v = REPLICAS * n_start["V"]
curve = sum(r[3] for r in runs) / total_v


# ---------- rate equations with the dilute rate constants ----------
def rate_equations(special=None):
    special = special or {}
    index = {s: i for i, s in enumerate(SPECIES)}
    ns, nr = len(SPECIES), len(REACT)
    y = np.zeros(ns + nr + 3)
    for s, dens in START.items():
        y[index[s]] = dens
    history = []

    def slope(_, y, diff):
        out = np.zeros_like(y)
        for m, (pair, products) in enumerate(REACT.items()):
            one, two = pair
            k = 4 * math.pi * special.get(pair, A_CAP) * UNIT
            k *= diff[one] + diff.get(two, 0.0)
            speed = k * y[index[one]] * y[index[two]] * (0.5 if one == two else 1)
            out[index[one]] -= speed
            out[index[two]] -= speed
            for s in products:
                out[index[s]] += speed
            out[ns + m] = speed
        k = 4 * math.pi * A_CAP * UNIT
        late = y[index["V2O"]] + y[index["CiO"]] + y[index["CiC"]]
        out[ns + nr] = k * diff["V"] * y[0] * (late + y[index["V2"]])
        out[ns + nr + 1] = k * diff["Ci"] * y[1]**2
        out[ns + nr + 2] = k * diff["Ci"] * y[1] * late
        return out

    for temp in TEMPS:
        sol = solve_ivp(slope, (0, HOLD), y, method="BDF", args=(diffusivity(temp),),
                        rtol=1e-6, atol=1e-11)
        assert sol.success
        y = sol.y[:, -1]
        history.append((y[0], y[1]))
    made = dict(zip(REACT, y[ns:ns + nr] / START["V"]))
    return made, np.array(history) / START["V"], y[ns + nr:] / START["V"]


made, mf_curve, omitted = rate_equations()
for p in REACT:
    assert abs(events[p] - expected[p]) < 4 * math.sqrt(expected[p]) + 0.1 * expected[p]
    mean = made[p] * total_v
    assert abs(events[p] - mean) < 4 * math.sqrt(mean) + 0.08 * mean + 3
assert np.max(np.abs(curve - mf_curve)) < 0.09
n_all = sum(events.values())
pooled = n_all / sum(expected.values())
density_factor = 1 + math.sqrt(4 * math.pi * START["O"] * UNIT * A_CAP**3)
assert abs(pooled - density_factor) < 4 / math.sqrt(n_all)


# ---------- size of neglected effects ----------
def stage_temp(energy, radius=A_CAP):
    """Temperature at which one hold gives one mean capture by oxygen."""
    return energy / (KB * math.log(4 * math.pi * D0 * radius * START["O"] * UNIT * HOLD))


T_V = stage_temp(E_MIG["V"])
eps = 11.7 * const.epsilon_0
onsager = const.e**2 / (4 * math.pi * eps * const.k * T_V) * 1e9
debye = math.sqrt(eps * const.k * T_V / (const.e**2 * START["V"] * 1e24)) * 1e9
coulomb = rate_equations({("V", "Ci"): onsager})[0]
v2_hops = 4 * math.pi * D0 * math.exp(-1.3 / (KB * TEMPS[-1])) * A_CAP * UNIT * HOLD
bond = math.sqrt(3) / 4 * 0.543

print(f"overshoot constant c = {c_over:.5f}")
print(f"a = {A_CAP} nm, jump = {LAM} nm, OKMC radius R = {R_CAP:.4f} nm")
print("R/jump | a/jump from capture equation | R/jump - c")
for x, w in zip(ratios, waves):
    print(f"  {x:.4f} | {w[-1]:.5f} | {x - c_over:.5f}")
print(f"rate if R = a is used uncorrected: {waves[1][-1] / A_CAP:.3f} of 4 pi D a")
print(f"jumps saved against {bond:.3f} nm bond jumps: factor {(LAM / bond)**2:.1f}")
print(f"periodic-cube constant xi = {xi:.5f}")
print("jump nm | box nm | k/(4 pi D a) walks +- error | formula")
for row in walk_rows:
    print("  %.1f | %.0f | %.3f +- %.3f | %.3f" % row)
print(f"D0 = {D0 * 1e-14:.1e} cm2/s; E_mig V {E_MIG['V']} eV, Ci {E_MIG['Ci']} eV")
print("start (1e18 cm^-3): " + ", ".join(f"{s} {d}" for s, d in START.items()))
print(f"{REPLICAS} boxes of edge {BOX:.0f} nm, hold {HOLD:.0f} s, "
      f"{TEMPS[0]}-{TEMPS[-1]} K in {TEMPS[1] - TEMPS[0]} K steps")
print(f"V at start, all boxes: {total_v}; jumps made: {sum(r[4] for r in runs)}")
print("T (K) | V left: OKMC, rate eq. | Ci left: OKMC, rate eq.")
for t in (170, 180, 190, 200, 210, 300, 310, 320, 330, 340):
    m = TEMPS.index(t)
    print(f"  {t} | {curve[m, 0]:.3f}, {mf_curve[m, 0]:.3f}"
          f" | {curve[m, 1]:.3f}, {mf_curve[m, 1]:.3f}")
print("channel | events | per initial V: OKMC, rate eq. | k/(4 pi D a)")
for p in REACT:
    print(f"  {p[0]}+{p[1]} | {events[p]} | {events[p] / total_v:.3f}, {made[p]:.3f}"
          f" | {events[p] / expected[p]:.2f} +- {math.sqrt(events[p]) / expected[p]:.2f}")
print(f"all channels k/(4 pi D a) = {pooled:.3f} +- {pooled / math.sqrt(n_all):.3f}")
print(f"random-trap density factor (oxygen) = {density_factor:.3f}")
print(f"stage estimate (one mean capture by O per hold): V {T_V:.1f} K, Ci {stage_temp(E_MIG['Ci']):.1f} K")
print(f"V stage estimate if E_mig = 0.18 eV (doubly negative V): {stage_temp(0.18):.1f} K")
print(f"V stage estimate if a is doubled: {stage_temp(E_MIG['V'], 2 * A_CAP):.1f} K")
print(f"Onsager radius at V stage {onsager:.2f} nm, Debye length {debye:.2f} nm")
print(f"V+Ci per initial V: neutral {made['V', 'Ci']:.3f}, "
      f"unscreened attraction {coulomb['V', 'Ci']:.3f}")
print(f"V+O per initial V with that attraction: {coulomb['V', 'O']:.3f}")
print(f"omitted encounters per initial V: V+complexes {omitted[0]:.3f}")
print(f"  Ci+Ci {omitted[1]:.3f}, Ci+(V2O, CiO, CiC) {omitted[2]:.3f}")
print(f"own-partner capture from {pair_r:.3f} nm: {pair_u:.4f}, "
      f"a/r = {A_CAP / pair_r:.4f}")
print(f"V2 captures by O per hold at {TEMPS[-1]} K (1.3 eV): {v2_hops:.1e}")
print("checks complete")
```

Running it gives:

```
overshoot constant c = 0.29795
a = 0.5 nm, jump = 1.0 nm, OKMC radius R = 0.7980 nm
R/jump | a/jump from capture equation | R/jump - c
  0.3000 | 0.05096 | 0.00205
  0.5000 | 0.20202 | 0.20205
  0.7980 | 0.49998 | 0.50000
  2.0000 | 1.70202 | 1.70205
rate if R = a is used uncorrected: 0.404 of 4 pi D a
jumps saved against 0.235 nm bond jumps: factor 18.1
periodic-cube constant xi = 2.83730
jump nm | box nm | k/(4 pi D a) walks +- error | formula
  1.0 | 10 | 1.158 +- 0.012 | 1.165
  1.5 | 10 | 1.150 +- 0.010 | 1.165
  1.5 | 20 | 1.079 +- 0.017 | 1.076
D0 = 1.0e-03 cm2/s; E_mig V 0.45 eV, Ci 0.75 eV
start (1e18 cm^-3): V 0.3, Ci 0.3, O 1.0, Cs 0.2
4 boxes of edge 100 nm, hold 900 s, 160-370 K in 10 K steps
V at start, all boxes: 1200; jumps made: 1521580
T (K) | V left: OKMC, rate eq. | Ci left: OKMC, rate eq.
  170 | 0.943, 0.946 | 0.994, 0.991
  180 | 0.745, 0.733 | 0.959, 0.957
  190 | 0.247, 0.267 | 0.876, 0.875
  200 | 0.007, 0.010 | 0.825, 0.825
  210 | 0.000, 0.000 | 0.824, 0.824
  300 | 0.000, 0.000 | 0.599, 0.626
  310 | 0.000, 0.000 | 0.397, 0.405
  320 | 0.000, 0.000 | 0.151, 0.150
  330 | 0.000, 0.000 | 0.015, 0.017
  340 | 0.000, 0.000 | 0.000, 0.000
channel | events | per initial V: OKMC, rate eq. | k/(4 pi D a)
  V+O | 708 | 0.590, 0.601 | 1.02 +- 0.04
  V+V | 115 | 0.096, 0.090 | 1.09 +- 0.10
  V+Ci | 212 | 0.177, 0.178 | 1.02 +- 0.07
  V+VO | 66 | 0.055, 0.058 | 1.03 +- 0.13
  Ci+O | 646 | 0.538, 0.530 | 1.03 +- 0.04
  Ci+Cs | 201 | 0.168, 0.172 | 0.99 +- 0.07
  Ci+VO | 125 | 0.104, 0.102 | 1.06 +- 0.09
  Ci+V2 | 16 | 0.013, 0.017 | 0.71 +- 0.18
all channels k/(4 pi D a) = 1.023 +- 0.022
random-trap density factor (oxygen) = 1.040
stage estimate (one mean capture by O per hold): V 193.0 K, Ci 321.6 K
V stage estimate if E_mig = 0.18 eV (doubly negative V): 77.2 K
V stage estimate if a is doubled: 188.2 K
Onsager radius at V stage 7.40 nm, Debye length 5.99 nm
V+Ci per initial V: neutral 0.178, unscreened attraction 0.680
V+O per initial V with that attraction: 0.248
omitted encounters per initial V: V+complexes 0.018
  Ci+Ci 0.084, Ci+(V2O, CiO, CiC) 0.088
own-partner capture from 2.998 nm: 0.1668, a/r = 0.1668
V2 captures by O per hold at 370 K (1.3 eV): 1.1e-06
checks complete
```
